**Omitting the $Q=0$ term of the erfc-screened exchange kernel on a k-point grid**

For an insulator on an $n^3$ grid with supercell volume $V=N_k\Omega$, lattice $\mathbf R$ and reciprocal vectors $\mathbf Q$, the exchange energy per electron is $-\frac{1}{2V}\sum_{\mathbf Q}S(\mathbf Q)\tilde v(Q)$ with $\tilde v=4\pi(1-e^{-q^2/4w^2})/q^2$, $S(0)=1$ and $S\simeq1-\beta Q^2$ (atomic units). Dropping $\mathbf Q=0$ raises it by $\pi/2w^2V$ and occupied levels by $\pi/w^2V$, while keeping it leaves, for a Gaussian exchange hole and apart from aliasing of the density matrix, $-\frac12\sum_{\mathbf R\neq0}\mathrm{erfc}(w'R)/R$ with $1/w'^2=1/w^2+4\beta$. The program asserts the kernel and $\tilde v(0)$ against quadrature and a symbolic series, and the independence of the Ewald constant from the splitting parameter. On a separable cosine crystal diagonalized in plane waves it asserts the real-space exchange integral against the full $\mathbf Q$ sum, the $1/N_k$ coefficient from omitted sums alone, the occupied and empty level shifts, the image formula, the Madelung form for $wL<1$, and $\beta$ computed two ways. A one-dimensional self-consistent run asserts that the term shifts occupied levels without changing the projector, and an fcc $\mathbf Q$ sum with a Gaussian $S$ is compared with the image sum. For the fcc geometry of LiF with a rough lattice constant, $w=0.11\ \mathrm{bohr}^{-1}$ and fraction $1/4$, the output gives an omitted term of about $16\ \mathrm{eV}/N_k$ on occupied levels. With the term kept, the image sum for an occupied level falls below 1 meV at an image distance near 23 to 24 bohr, which the grid first exceeds at $n=5$. Without the term, an error below 1 meV needs $n=26$, an image distance of about 140 bohr. Keeping the term is the worse choice below $wd\approx1$.

## Program and output

```python
# Result under test (atomic units inside: hbar = m = e = 1, bohr, hartree).
# Kernel of erfc(w r)/r: v(q) = 4 pi (1 - exp(-q^2/4w^2))/q^2, v(0) = pi/w^2.
# Insulator, n^3 k grid, supercell volume V = n^3 Omega, lattice R, reciprocal vectors Q:
#   exchange per electron e_x = -(1/2V) sum_Q S(Q) v(Q), S(0) = 1, S ~ 1 - beta Q^2.
# Omitting Q=0 raises e_x by pi/(2 w^2 V), occupied levels by pi/(w^2 V), empty ones by 0.
# For a Gaussian exchange hole, and apart from aliasing of the density matrix:
#   keeping it leaves -(1/2) sum_{R!=0} erfc(w' R)/R, 1/w'^2 = 1/w^2 + 4 beta;
#   for w L < 1 (sc) the net omitted error is (alpha/L - 2w'/sqrt(pi) - 4 pi beta/V)/2.
# Model crystal: U = -V0 sum_i cos(2 pi x_i/a), lowest band filled for each spin.
import numpy as np
import sympy as sp
from scipy.special import erfc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
MEV = 1000*EV
pi, rpi = np.pi, np.sqrt(np.pi)
w, frac, a, V0, NG = 0.11, 0.25, 6.0, 1.0, 9

def kernel_no_zero(q2, om):
    safe = np.where(q2 > 0, q2, 1.0)
    return np.where(q2 > 0, -4*pi*np.expm1(-safe/(4*om**2))/safe, 0.0)

# kernel from its definition
for q in (0.05, 0.2, 0.6):
    num = 4*pi/q*quad(lambda r: erfc(w*r)*np.sin(q*r), 0, 80, limit=400)[0]
    assert abs(num/kernel_no_zero(np.array(q*q), w) - 1) < 1e-8
v0_quad = 4*pi*quad(lambda r: r*erfc(w*r), 0, 80)[0]
assert abs(v0_quad*w**2/pi - 1) < 1e-9
qs, ws = sp.symbols('q w', positive=True)
ser = sp.series(4*sp.pi*(1-sp.exp(-qs**2/(4*ws**2)))/qs**2, qs, 0, 4).removeO()
assert sp.simplify(ser - sp.pi/ws**2*(1 - qs**2/(8*ws**2))) == 0
q_half = brentq(lambda q: kernel_no_zero(np.array(q*q), w) - pi/w**2/2, 0.01, 2)
print(f"w = {w} 1/bohr, 1/w = {1/w:.3f} bohr, fraction = {frac}")
print(f"v(0)/e^2: quadrature {v0_quad:.4f}, pi/w^2 {pi/w**2:.4f} bohr^2")
print(f"half height q = {q_half:.4f} 1/bohr = {q_half/w:.3f} w")

def triples(N):
    i = np.arange(-N, N+1)
    return np.stack(np.meshgrid(i, i, i, indexing='ij'), -1).reshape(-1, 3)

def lattice_norms(A, rmax):
    N = int(np.ceil(rmax*np.linalg.norm(np.linalg.inv(A), axis=0).max()))
    r = np.linalg.norm(triples(N) @ A, axis=1)
    return r[(r > 1e-12) & (r <= rmax)]

def images(A, om):
    r = lattice_norms(A, 6.5/om)
    return np.sum(erfc(om*r)/r)

SC = np.eye(3)
FCC = 0.5*(np.ones((3, 3)) - np.eye(3))
Gn = lattice_norms(2*pi*SC, 60)
def ewald(x, recip):
    g = 4*pi*np.sum(np.exp(-Gn**2/(4*x*x))/Gn**2) if recip else 0.0
    return images(SC, x) - pi/x**2 - 2*x/rpi + g
alpha = -ewald(2.0, True)
for x, rec in ((0.4, False), (0.6, False), (1.3, True), (3.0, True)):
    assert abs(ewald(x, rec) + alpha) < 1e-9
print(f"sc Madelung alpha = {alpha:.6f}")

# model crystal: one-dimensional factors
def bands(n):
    js = np.arange(n) - (n-1)//2
    G = np.arange(-NG, NG+1)
    pmin = js[0] - n*NG
    C = np.zeros((2, n, n*(2*NG+1)))
    E, spread = [], []
    for row, j in enumerate(js):
        p = j + n*G
        k = 2*pi*p/(n*a)
        H = np.diag(k*k/2) - V0/2*(np.eye(len(G), k=1) + np.eye(len(G), k=-1))
        e, u = np.linalg.eigh(H)
        C[0, row, p-pmin], C[1, row, p-pmin] = u[:, 0], u[:, 1]
        mom = u[:, 1:].T @ (k*u[:, 0])
        E.append(e[:2])
        spread.append(np.sum(mom**2/(e[1:]-e[0])**2))
    return C, np.array(E), np.mean(spread), (n-1)//2, pmin

def overlap2(A, B, mmax):
    M = A.shape[1]
    out = []
    for m in range(-mmax, mmax+1):
        O = A[:, m:] @ B[:, :M-m].T if m >= 0 else A[:, :M+m] @ B[:, -m:].T
        out.append(np.sum(O**2))
    return np.array(out)

def factors(n, mult):
    C, E, beta, g, _ = bands(n)
    mm = mult*n
    return (2*pi*np.arange(-mm, mm+1)/(n*a), overlap2(C[0], C[0], mm)/n,
            overlap2(C[0, g:g+1], C[0], mm), overlap2(C[1, g:g+1], C[0], mm), E, beta)

def by_t_integral(Q, sx, sy, n, om):
    gx, gw = np.polynomial.legendre.leggauss(30)
    edges = [0, 0.01, 0.1, 1, 5, 15] + list(np.linspace(15, 1/(4*om**2), 6)[1:])
    tot = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        t = (lo+hi)/2 + (hi-lo)/2*gx
        X = np.exp(-np.outer(t, Q*Q))
        tot += (hi-lo)/2*np.sum(gw*(X @ sx)*(X @ sy)**2)
    return 4*pi*tot/(n*a)**3

def grid_sums(n, om):
    Q, s, so, se, _, _ = factors(n, 8)
    q2 = Q*Q
    v = kernel_no_zero(q2[:, None, None] + q2[None, :, None] + q2[None, None, :], om)
    V, z = (n*a)**3, 8*n
    T = (v @ so) @ so
    out = np.array([-((v @ s) @ s) @ s/2, -T @ so, -T @ se])/V
    zero = -np.array([s[z]**3/2, so[z]**3, se[z]*so[z]**2])*pi/om**2/V
    return out, out + zero, (Q, s)

nref = 20
Q, s, so, se, E, beta = factors(nref, 10)
gap = 2*E[:, 0].min() + E[:, 1].min() - 3*E[:, 0].max()
assert gap > 0.3
beta_fd = -np.log(s[10*nref+1])/Q[10*nref+1]**2
assert abs(s[10*nref] - 1) < 1e-12 and abs(beta_fd/beta - 1) < 2e-3
def reference(om):
    return np.array([-by_t_integral(Q, s, s, nref, om)/2,
                     -by_t_integral(Q, so, so, nref, om), -by_t_integral(Q, se, so, nref, om)])
ref = reference(w)
weff = lambda om, b: 1/np.sqrt(1/om**2 + 4*b)
print(f"model: a = {a} bohr, V0 = {V0*EV:.3f} eV, one-body gap = {gap*EV:.3f} eV")
print(f"beta: states {beta:.4f}, small Q {beta_fd:.4f} bohr^2; w' = {weff(w, beta):.5f} 1/bohr")
print(f"converged e_x = {ref[0]*EV:.5f} eV per electron (full exchange)")
print("model errors, meV/electron: n, wL, omitted, pi/(2w^2V), kept, image formula")
res = {}
for n in range(1, 9):
    res[n] = grid_sums(n, w)
    d_out, d_in = res[n][0][0] - ref[0], res[n][1][0] - ref[0]
    pred = -images(n*a*SC, weff(w, beta))/2 if n <= 6 else 0.0
    if 2 <= n <= 5:
        assert abs(d_in/pred - 1) < 0.05
    if n <= 6:
        print(f" {n} {w*n*a:.2f} {d_out*MEV:.3f} {pi/(2*w**2*(n*a)**3)*MEV:.3f}"
              f" {d_in*MEV:.4g} {pred*MEV:.4g}")
assert abs(res[1][1][0]-ref[0]) > abs(res[1][0][0]-ref[0])
assert abs(res[2][1][0]-ref[0]) < abs(res[2][0][0]-ref[0])
assert abs((res[5][1][0]-ref[0])/(-images(5*a*SC, w)/2) - 1) > 0.1
assert abs(-by_t_integral(res[4][2][0], res[4][2][1], res[4][2][1], 4, w)/2
           - res[4][1][0]) < 1e-9
coef = (res[6][0][0] - res[8][0][0])/(1/6**3 - 1/8**3)
assert abs(coef/(pi/(2*w**2*a**3)) - 1) < 1e-4
print(f"1/N_k coefficient: omitted sums {coef*EV:.4f}, formula {pi/(2*w**2*a**3)*EV:.4f} eV")
lev = res[6][0] - ref
assert abs(lev[1]/(pi/w**2/(6*a)**3) - 1) < 1e-3 and abs(lev[2]) < 1e-3*lev[1]
assert abs((res[3][1][1]-ref[1])/(-images(3*a*SC, weff(w, beta))) - 1) < 0.1
print(f"n=6 omitted, level errors: occupied {lev[1]*MEV:.3f}, empty {lev[2]*MEV:.1e} meV")

# real-space definition, no choice about Q=0; erfc(wr)/r = (2/sqrt(pi)) int_w^inf exp(-s^2 r^2) ds
n, Nc, smax = 3, 240, 30.0
C, _, _, _, pmin = bands(n)
dx, tot = a/Nc, n*Nc
waves = np.exp(2j*pi*np.outer(pmin + np.arange(C.shape[2]), np.arange(tot))/tot)
psi = C[0] @ waves/np.sqrt(a)
gam2 = np.abs(psi[:, :Nc].T @ psi.conj()/n)**2
rows = np.arange(Nc)[:, None]
h = dx*gam2[rows, (rows + np.arange(tot)[None, :]) % tot].sum(0)
iu = np.arange(-2880, 2881)
gx, gw = np.polynomial.legendre.leggauss(120)
half = np.log(smax/w)/2
sv = w*np.exp(half*(gx + 1))
I1 = np.exp(-np.outer(sv**2, (iu*dx)**2)) @ h[iu % tot]*dx
e_real = -(half*np.sum(gw*sv*I1**3) + h[0]**3*pi**1.5/(2*smax**2))/rpi
assert abs(e_real - res[3][1][0]) < 1e-6
print(f"n=3 e_x: real space {e_real*EV:.5f}, kept {res[3][1][0]*EV:.5f},"
      f" omitted {res[3][0][0]*EV:.5f} eV")

# unresolved regime
w2 = 0.04
ref2 = reference(w2)[0]
for n in (2, 3):
    L = n*a
    got = grid_sums(n, w2)[0][0] - ref2
    pred = (alpha/L - 2*weff(w2, beta)/rpi - 4*pi*beta/L**3)/2
    assert abs(got/pred - 1) < 0.02
    print(f"w={w2} 1/bohr n={n} wL={w2*L:.2f}: omitted {got*EV:.4f}, Madelung {pred*EV:.4f},"
          f" pi/(2w^2V) {pi/(2*w2**2*L**3)*EV:.4f} eV")

# self-consistent 1D exchange, three cells, with and without the Q=0 term
def scf(vzero):
    M, L = 51, 3*a
    k = 2*pi*np.arange(-25, 26)/L
    h1 = np.diag(k*k/2) - V0/2*(np.eye(M, k=3) + np.eye(M, k=-3))
    vd = frac*kernel_no_zero((2*pi*np.arange(M)/L)**2, w)/(L*a*a)
    P = np.zeros((M, M))
    for _ in range(120):
        K = -vzero*P
        for d in range(1, M):
            K[d:, d:] -= vd[d]*P[:M-d, :M-d]
            K[:M-d, :M-d] -= vd[d]*P[d:, d:]
        e, u = np.linalg.eigh(h1 + K)
        Pn = u[:, :3] @ u[:, :3].T
        change, P = np.abs(Pn - P).max(), Pn
    assert change < 1e-10
    return P, e
c0 = frac*pi/w**2/(3*a**3)
(P1, e1), (P0, e0) = scf(c0), scf(0.0)
assert np.abs(P1 - P0).max() < 1e-8
assert np.allclose(e0[:3] - e1[:3], c0, atol=1e-8) and np.allclose(e0[3:9], e1[3:9], atol=1e-8)
print(f"1D SCF: gap change {((e1[3]-e1[2])-(e0[3]-e0[2]))*EV:.5f}, Q=0 weight {c0*EV:.5f} eV")

# worked example: LiF geometry, rough lattice constant
aL, bL, tol = 7.6, 1.0, 1/MEV
Om = aL**3/4
A4 = 4*aL*FCC
qn = lattice_norms(2*pi*np.linalg.inv(A4).T, 6.5)
gsum = (np.sum(kernel_no_zero(qn**2, w)*np.exp(-bL*qn**2)) + pi/w**2)/(64*Om)
gint = quad(lambda q: -4*pi*np.expm1(-q*q/(4*w*w))*np.exp(-bL*q*q), 0, 8,
            points=[0.2, 0.6, 2], epsabs=1e-13, epsrel=1e-13)[0]/(2*pi**2)
assert abs((gsum - gint)/images(A4, weff(w, bL)) - 1) < 1e-5
term = lambda n: frac*pi/(w**2*Om*n**3)
img = lambda n, b: frac*images(n*aL*FCC, weff(w, b)) if n < 11 else 0.0
print(f"LiF geometry: a = {aL} bohr (rough), Omega = {Om:.2f} bohr^3, d/n = {aL/2**0.5:.3f} bohr")
print(f"omitted term x N_k: level {term(1)*EV:.3f} eV, per electron {term(1)/2*EV:.3f} eV")
print(f"beta = {bL} bohr^2 gives w' = {weff(w, bL):.5f} 1/bohr")
print("occupied level, meV: n, d/bohr, wd, Q=0 term, images beta=0, images beta=1")
for n in range(2, 9):
    d = n*aL/2**0.5
    print(f" {n} {d:.2f} {w*d:.3f} {term(n)*MEV:.2f} {img(n, 0)*MEV:.4g} {img(n, bL)*MEV:.4g}")
for b in (0.0, bL):
    nk = next(n for n in range(1, 99) if img(n, b) < tol)
    no = next(n for n in range(1, 99) if abs(term(n) - img(n, b)) < tol)
    dd = brentq(lambda d: frac*images(d*2**0.5*FCC, weff(w, b)) - tol, 10, 40)
    xx = weff(w, b)*dd
    asym = frac*12*np.exp(-xx*xx)/(rpi*xx*dd)
    assert abs(asym/tol - 1) < 0.1
    print(f"1 meV, beta={b}: kept n={nk} (N_k={nk**3}), omitted n={no} (N_k={no**3})")
    print(f"  d = {dd:.2f} bohr, w'd = {xx:.3f}, asymptotic form gives {asym*MEV:.3f} meV")
for name, A in (("sc", SC), ("fcc", 2**0.5*FCC)):
    vol = abs(np.linalg.det(A))
    xc = brentq(lambda x: images(A, x) - pi/(2*x*x*vol), 0.6, 2.0)
    print(f"crossover {name}: wd = {xc:.3f}, d = {xc/w:.2f} bohr")
Lsc = brentq(lambda L: frac*images(L*SC, w) - tol, 10, 40)
print(f"sc, 1 meV: L = {Lsc:.2f} bohr, wL = {w*Lsc:.3f}, dq = {2*pi/Lsc:.4f} 1/bohr"
      f" = {2*pi/Lsc/w:.3f} w")
print("success")
```

Output:

```
w = 0.11 1/bohr, 1/w = 9.091 bohr, fraction = 0.25
v(0)/e^2: quadrature 259.6358, pi/w^2 259.6358 bohr^2
half height q = 0.2777 1/bohr = 2.525 w
sc Madelung alpha = 2.837297
model: a = 6.0 bohr, V0 = 27.211 eV, one-body gap = 22.748 eV
beta: states 0.5661, small Q 0.5661 bohr^2; w' = 0.10852 1/bohr
converged e_x = -8.63085 eV per electron (full exchange)
model errors, meV/electron: n, wL, omitted, pi/(2w^2V), kept, image formula
 1 0.66 4420.744 16354.280 -1.193e+04 -1.203e+04
 2 1.32 1500.089 2044.285 -544.2 -543
 3 1.98 579.096 605.714 -26.62 -26.62
 4 2.64 254.751 255.536 -0.7848 -0.7837
 5 3.30 130.823 130.834 -0.0113 -0.01126
 6 3.96 75.714 75.714 -7.515e-05 -7.467e-05
1/N_k coefficient: omitted sums 16.3543, formula 16.3543 eV
n=6 omitted, level errors: occupied 151.428, empty 7.5e-06 meV
n=3 e_x: real space -8.65747, kept -8.65747, omitted -8.05176 eV
w=0.04 1/bohr n=2 wL=0.48: omitted 2.5468, Madelung 2.5480, pi/(2w^2V) 15.4599 eV
w=0.04 1/bohr n=3 wL=0.72: omitted 1.5150, Madelung 1.5151, pi/(2w^2V) 4.5807 eV
1D SCF: gap change 2.72571, Q=0 weight 2.72571 eV
LiF geometry: a = 7.6 bohr (rough), Omega = 109.74 bohr^3, d/n = 5.374 bohr
omitted term x N_k: level 16.094 eV, per electron 8.047 eV
beta = 1.0 bohr^2 gives w' = 0.10743 1/bohr
occupied level, meV: n, d/bohr, wd, Q=0 term, images beta=0, images beta=1
 2 10.75 1.182 2011.80 804.2 881.8
 3 16.12 1.773 596.09 62.26 73.54
 4 21.50 2.365 251.47 3.139 4.149
 5 26.87 2.956 128.76 0.08857 0.1354
 6 32.24 3.547 74.51 0.001336 0.002441
 7 37.62 4.138 46.92 1.054e-05 2.376e-05
 8 42.99 4.729 31.43 4.296e-08 1.234e-07
1 meV, beta=0.0: kept n=5 (N_k=125), omitted n=26 (N_k=17576)
  d = 23.32 bohr, w'd = 2.565, asymptotic form gives 1.067 meV
1 meV, beta=1.0: kept n=5 (N_k=125), omitted n=26 (N_k=17576)
  d = 23.84 bohr, w'd = 2.561, asymptotic form gives 1.067 meV
crossover sc: wd = 0.940, d = 8.55 bohr
crossover fcc: wd = 1.035, d = 9.41 bohr
sc, 1 meV: L = 22.23 bohr, wL = 2.446, dq = 0.2826 1/bohr = 2.569 w
success
```
